# Sag of a Dielectric Cap over an Evacuated Gap: a numerical check

```python
"""Sag of a clamped dielectric cap over a long evacuated gap.

Result under test: the central sag is approximately
    p L^4/(384 D) + p L^2/(8 kappa G t),
    D = E t^3/(12(1-nu^2)),  G = E/(2(1+nu)),  kappa = 5/6.
The first term is thin-plate bending, the second transverse shear.
p: pressure difference, L: gap width, t: cap thickness,
E: Young modulus, nu: Poisson ratio, D: plate rigidity per unit length.
Internal units are nm and GPa, so a force is GPa nm^2 = 1e-9 N.
Independent roads: plane-strain finite elements and energy minimization.
"""
import numpy as np
from numpy.polynomial import Legendre, Polynomial
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

E, nu = 10.0, 0.25
L, t = 100.0, 20.0
p = 1.0e-4
half = L / 2
G = E / (2 * (1 + nu))


def rigidity(thickness):
    return E * thickness**3 / (12 * (1 - nu**2))


# Shear factor from the energy of a parabolic stress profile.
def profile(z):
    return 1 - 4 * z**2


shear_sum = quad(profile, -0.5, 0.5)[0]
shear_square = quad(lambda z: profile(z)**2, -0.5, 0.5)[0]
kappa = shear_sum**2 / shear_square
assert abs(kappa - 5 / 6) < 1e-10


def bending_sag(thickness):
    return p * L**4 / (384 * rigidity(thickness))


def shear_sag(thickness):
    return p * L**2 / (8 * kappa * G * thickness)


D = rigidity(t)
w_bend, w_shear = bending_sag(t), shear_sag(t)
w_plate = w_bend + w_shear
shear_ratio = 8 * (t / L)**2 / (kappa * (1 - nu))
assert abs(w_shear / w_bend - shear_ratio) < 1e-10


# Nine-node plane-strain elements on a uniform square mesh.
def element_stiffness(shear_factor):
    c = E / ((1 + nu) * (1 - 2 * nu))
    elastic = c * np.array([
        [1 - nu, nu, 0],
        [nu, 1 - nu, 0],
        [0, 0, shear_factor * (1 - 2 * nu) / 2]])
    points, weights = np.polynomial.legendre.leggauss(3)

    def shape(s):
        return np.array([s * (s - 1) / 2, 1 - s**2, s * (s + 1) / 2])

    def slope(s):
        return np.array([s - 0.5, -2 * s, s + 0.5])

    matrix = np.zeros((18, 18))
    for x, wx in zip(points, weights):
        for z, wz in zip(points, weights):
            dx = np.outer(slope(x), shape(z)).ravel()
            dz = np.outer(shape(x), slope(z)).ravel()
            strain = np.zeros((3, 18))
            strain[0, 0::2] = dx
            strain[1, 1::2] = dz
            strain[2, 0::2] = dz
            strain[2, 1::2] = dx
            matrix += wx * wz * strain.T @ elastic @ strain
    return matrix


def elastic_sag(thickness, h, shear_factor=1.0, support=None):
    """Mid-plane sag; support = (half width, height) or rigid clamp."""
    pad, height = support if support else (0.0, 0.0)
    nx = round((half + pad) / h)
    nz = round((thickness + height) / h)
    cap_cells = round(thickness / h)
    cx, cz = np.meshgrid(np.arange(nx), np.arange(nz), indexing="ij")
    solid = (cz >= nz - cap_cells) | (cx >= round(half / h))
    cx, cz = cx[solid], cz[solid]
    column = 2 * nz + 1
    i, j = np.meshgrid(np.arange(3), np.arange(3), indexing="ij")
    nodes = ((2 * cx[:, None] + i.ravel()) * column
             + 2 * cz[:, None] + j.ravel())
    dofs = np.stack((2 * nodes, 2 * nodes + 1), axis=2)
    dofs = dofs.reshape(len(cx), 18)
    rows = np.repeat(dofs, 18, axis=1).ravel()
    cols = np.tile(dofs, (1, 18)).ravel()
    values = np.tile(element_stiffness(shear_factor).ravel(), len(cx))
    size = 2 * (2 * nx + 1) * column
    stiffness = coo_matrix((values, (rows, cols)),
                           shape=(size, size)).tocsr()
    force = np.zeros(size)
    for cell in range(nx):
        for k, weight in enumerate((1 / 6, 4 / 6, 1 / 6)):
            node = (2 * cell + k) * column + 2 * nz
            force[2 * node + 1] -= p * h * weight
    free = np.zeros(size, dtype=bool)
    free[np.unique(dofs)] = True
    grid = free.reshape(2 * nx + 1, column, 2)
    grid[0, :, 0] = False
    grid[-1, :, 0] = False
    if support:
        grid[:, 0, :] = False
    else:
        grid[-1, :, :] = False
    active = np.flatnonzero(free)
    displacement = np.zeros(size)
    displacement[active] = spsolve(
        stiffness[active][:, active].tocsc(), force[active])
    down = -displacement.reshape(2 * nx + 1, column, 2)[:, :, 1]
    middle = 2 * nz - cap_cells
    return down[0, middle] - down[-1, middle]


w_coarse = elastic_sag(t, 2.5)
w_elastic = elastic_sag(t, 1.25)
assert abs(w_coarse / w_elastic - 1) < 0.01
# Shear theory omits thickness squeeze and local end restraint.
assert abs(w_elastic / w_plate - 1) < 0.15
assert w_elastic > 1.25 * w_bend

thin = 2.5
w_thin_elastic = elastic_sag(thin, 0.625)
w_thin_plate = bending_sag(thin) + shear_sag(thin)
# Local end restraint leaves a correction of order thickness/width.
assert abs(w_thin_elastic / w_thin_plate - 1) < 0.03

w_stiff_shear = elastic_sag(t, 1.25, shear_factor=30.0)
assert 0.75 * w_bend < w_stiff_shear < w_bend + 0.25 * w_shear

support_half, support_height = 50.0, 100.0
support = (support_half, support_height)
w_support_coarse = elastic_sag(t, 5.0, support=support)
w_support = elastic_sag(t, 2.5, support=support)
assert abs(w_support_coarse / w_support - 1) < 0.03
assert w_support > w_elastic

# Energy matrices for clamped even polynomials on -1 < s < 1.
count = 14
clamp = (Polynomial([1, 0, -1])**2).convert(kind=Legendre)
basis = [clamp * Legendre.basis(2 * n) for n in range(count)]
s, weight = np.polynomial.legendre.leggauss(60)


def gram(order):
    data = np.array([
        (f.deriv(order) if order else f)(s) for f in basis])
    return (data * weight) @ data.T


S0, S1, S2 = gram(0), gram(1), gram(2)
load = np.array([np.sum(weight * f(s)) for f in basis])
center = np.array([f(0.0) for f in basis])


def strip_sag(film_stress):
    tension = film_stress * t * half**2 / D
    coefficients = np.linalg.solve(S2 + tension * S1, load)
    return p * half**4 / D * (center @ coefficients), coefficients


w_ritz, coefficients = strip_sag(0.0)
assert abs(w_ritz / w_bend - 1) < 1e-7
edge_curvature = sum(c * f.deriv(2)(1.0)
                     for c, f in zip(coefficients, basis))
clamp_stress = p * L**2 / (2 * t**2)
edge_stress = 6 * p * half**2 * edge_curvature / t**2
assert abs(edge_stress / clamp_stress - 1) < 1e-5

critical_stress = 4 * np.pi**2 * D / (L**2 * t)
buckling_number = eigh(S2, S1, eigvals_only=True)[0]
ritz_critical = buckling_number * D / (half**2 * t)
assert abs(ritz_critical / critical_stress - 1) < 1e-6
film_stress = 0.1
tension_factor = strip_sag(film_stress)[0] / w_bend
compression_factor = strip_sag(-film_stress)[0] / w_bend
for stress, factor in ((film_stress, tension_factor),
                       (-film_stress, compression_factor)):
    assert abs(factor * (1 + stress / critical_stress) - 1) < 0.01


# Clamped rectangular plate, length = aspect times width.
def rectangle(aspect, point_load=False):
    matrix = (aspect * np.kron(S2, S0)
              + 2 / aspect * np.kron(S1, S1)
              + aspect**-3 * np.kron(S0, S2))
    middle = np.kron(center, center)
    source = middle if point_load else aspect * np.kron(load, load)
    return middle @ np.linalg.solve(matrix, source)


length_factors = {r: rectangle(r) * 24 for r in (1, 2, 3)}
assert length_factors[1] < 0.6
assert abs(length_factors[2] - 1) < 0.05
assert abs(length_factors[3] - 1) < 0.02


# Central response to a point force, integrated over wave number.
def response(q):
    return ((np.sinh(q)**2 - q**2)
            / (q**3 * (np.sinh(q) * np.cosh(q) + q)))


low, high = 0.02, 30.0
response_integral = (low / 6 + quad(response, low, high)[0]
                     + 1 / (2 * high**2))
point_number = response_integral / (4 * np.pi)
# The finite polynomial basis misses some short-wave point response.
assert abs(rectangle(2, point_load=True) / point_number - 1) < 0.03
temperature = 300.0
D_si = D * 1e-18
compliance_si = point_number * (half * 1e-9)**2 / D_si
thermal_rms = np.sqrt(constants.k * temperature * compliance_si)

# Stretching produced by the sag, relative to the critical stress.
mean_strain = w_bend**2 * S1[0, 0] / (4 * half**2)
stretch_ratio = E / (1 - nu**2) * mean_strain / critical_stress
assert stretch_ratio < 1e-6

voltage, relative_permittivity = 1.0, 4.0
field = voltage / (L * 1e-9)
electric_pressure = ((relative_permittivity - 1)
                     * constants.epsilon_0 * field**2 / 2)
electric_ratio = electric_pressure / (p * 1e9)
assert electric_ratio < 0.05

print(f"Gap width: {L:.0f} nm")
print(f"Cap thickness: {t:.0f} nm")
print(f"Young modulus: {E:.0f} GPa")
print(f"Poisson ratio: {nu:.2f}")
print(f"Pressure difference: {p * 1e3:.1f} MPa")
print(f"Shear modulus: {G:.2f} GPa")
print(f"Shear energy factor: {kappa:.4f}")
print(f"Plate rigidity: {D_si:.3e} N m")
print(f"Thin-plate bending sag: {w_bend * 1e3:.2f} pm")
print(f"Added shear sag: {w_shear * 1e3:.2f} pm")
print(f"Bending plus shear sag: {w_plate * 1e3:.2f} pm")
print(f"Shear/bending ratio: {shear_ratio:.3f}")
print(f"Total sag/thickness: {w_plate / t:.2e}")
print(f"Clamp bending stress: {clamp_stress * 1e3:.2f} MPa")
print(f"Finite-element clamped sag: {w_elastic * 1e3:.2f} pm")
print(f"Same, coarser mesh: {w_coarse * 1e3:.2f} pm")
print(f"Shear stiffened 30 times: {w_stiff_shear * 1e3:.2f} pm")
print(f"Thin test cap thickness: {thin:.1f} nm")
print(f"Thin test, finite elements: {w_thin_elastic:.4f} nm")
print(f"Thin test, plate formula: {w_thin_plate:.4f} nm")
for aspect, factor in length_factors.items():
    print(f"Length/width {aspect}: sag/long-strip sag {factor:.3f}")
print(f"Elastic support width: {2 * support_half:.0f} nm")
print(f"Elastic support height: {support_height:.0f} nm")
print(f"Sag with elastic supports: {w_support * 1e3:.2f} pm")
print(f"Same, coarser mesh: {w_support_coarse * 1e3:.2f} pm")
print(f"Film stress magnitude: {film_stress * 1e3:.0f} MPa")
print(f"Thin-plate critical compressive stress: {critical_stress:.3f} GPa")
print(f"Bending sag factor in tension: {tension_factor:.3f}")
print(f"Bending sag factor in compression: {compression_factor:.3f}")
print(f"Stretching stress/critical stress: {stretch_ratio:.2e}")
print(f"Voltage across gap: {voltage:.1f} V")
print(f"Gap field: {field * 1e-8:.2f} MV/cm")
print(f"Cap relative permittivity: {relative_permittivity:.1f}")
print(f"Electric pressure scale: {electric_pressure * 1e-6:.5f} MPa")
print(f"Electric/applied pressure: {electric_ratio:.4f}")
print(f"Temperature: {temperature:.0f} K")
print(f"Point-response integral: {response_integral:.4f}")
print(f"Thin-plate point compliance: {compliance_si:.4f} m/N")
print(f"Thermal rms motion, thin plate: {thermal_rms * 1e12:.2f} pm")
print("checks complete")
```

It prints:

```
Gap width: 100 nm
Cap thickness: 20 nm
Young modulus: 10 GPa
Poisson ratio: 0.25
Pressure difference: 0.1 MPa
Shear modulus: 4.00 GPa
Shear energy factor: 0.8333
Plate rigidity: 7.111e-15 N m
Thin-plate bending sag: 3.66 pm
Added shear sag: 1.87 pm
Bending plus shear sag: 5.54 pm
Shear/bending ratio: 0.512
Total sag/thickness: 2.77e-04
Clamp bending stress: 1.25 MPa
Finite-element clamped sag: 5.45 pm
Same, coarser mesh: 5.45 pm
Shear stiffened 30 times: 3.66 pm
Thin test cap thickness: 2.5 nm
Thin test, finite elements: 1.8869 nm
Thin test, plate formula: 1.8900 nm
Length/width 1: sag/long-strip sag 0.486
Length/width 2: sag/long-strip sag 0.973
Length/width 3: sag/long-strip sag 1.005
Elastic support width: 100 nm
Elastic support height: 100 nm
Sag with elastic supports: 10.94 pm
Same, coarser mesh: 10.86 pm
Film stress magnitude: 100 MPa
Thin-plate critical compressive stress: 1.404 GPa
Bending sag factor in tension: 0.934
Bending sag factor in compression: 1.076
Stretching stress/critical stress: 2.48e-08
Voltage across gap: 1.0 V
Gap field: 0.10 MV/cm
Cap relative permittivity: 4.0
Electric pressure scale: 0.00133 MPa
Electric/applied pressure: 0.0133
Temperature: 300 K
Point-response integral: 0.3640
Thin-plate point compliance: 0.0102 m/N
Thermal rms motion, thin plate: 6.49 pm
checks complete
```
